# Why an Arrhenius Slope Need Not Equal the Nucleation Barrier: a program that tests the result

```python
"""Arrhenius slope of a nucleation time versus its free-energy barrier.

Result under test: for tau = tau0*exp(Fb/kT) at fixed field and constant tau0,
    slope = d ln(tau)/d(1/kT) = Fb - T*dFb/dT,
which differs from the barrier Fb wherever dFb/dT is not zero.
Model: reversed cylinder of radius r through a film of thickness t,
    F(r) = 2*pi*r*t*sigma - 2*P*E*pi*r^2*t,
sigma = wall energy per area, P = polarization, E = field in the film.
Internal units: eV, nm, K, s; P*E is handled as an energy density in eV/nm^3.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.optimize import minimize_scalar

k = const.k / const.e                      # eV/K
WALL = 1e-3 * 1e-18 / const.e              # mJ/m2 -> eV/nm2
DRIVE = 1e-2 * 1e8 * 1e-27 / const.e       # (uC/cm2)*(MV/cm) -> eV/nm3

T0, thick, field0 = 300.0, 5.0, 0.5        # K, nm, MV/cm
sigma0, pol0, tau0 = 12.0, 20.0, 1e-13     # mJ/m2, uC/cm2, s
drift_s, drift_p = 1.0e-3, 0.5e-3          # fractional fall per K
T_hot = 358.0                             # K


def linear_law(a, b):
    """Wall energy and polarization falling linearly around T0."""
    return lambda T: (sigma0 * (1 - a * (T - T0)), pol0 * (1 - b * (T - T0)))


def nucleus_energy(r, T, law, field):
    s, p = law(T)
    return (2 * np.pi * r * thick * s * WALL
            - 2 * p * field * DRIVE * np.pi * r**2 * thick)


def top(T, law, field=field0):
    """Critical radius and barrier by numerical maximization."""
    res = minimize_scalar(lambda r: -nucleus_energy(r, T, law, field),
                          bounds=(0.0, 5.0), method="bounded",
                          options={"xatol": 1e-10})
    return res.x, -res.fun


def slope_of(log_time, T, h=1e-3):
    """Central difference of log_time(T) with respect to 1/kT."""
    b = 1 / (k * T)
    hi, lo = b * (1 + h), b * (1 - h)
    return (log_time(1 / (k * hi)) - log_time(1 / (k * lo))) / (hi - lo)


def log_tau(T, law, field=field0):
    return np.log(tau0) + top(T, law, field)[1] / (k * T)


law = linear_law(drift_s, drift_p)
kT = k * T0
r_star, barrier = top(T0, law)
slope = slope_of(lambda T: log_tau(T, law), T0)

# Critical radius and barrier: numerical maximum against closed forms (SI)
s_si, p_si, e_si, t_si = sigma0*1e-3, pol0*1e-2, field0*1e8, thick*1e-9
assert abs(r_star - 1e9 * s_si / (2 * p_si * e_si)) < 1e-5
barrier_closed = np.pi * t_si * s_si**2 / (2 * p_si * e_si) / const.e
assert abs(barrier - barrier_closed) < 1e-8

# Slope: separate and joint temperature dependence, and first-order
# compensation at T0
cases = {"neither drifts": (0.0, 0.0), "only wall energy": (drift_s, 0.0),
         "only polarization": (0.0, drift_p), "both drift": (drift_s, drift_p),
         "compensated": (drift_s, 2 * drift_s)}
case_slopes = {}
for name, (a, b) in cases.items():
    this_law = linear_law(a, b)
    found = slope_of(lambda T: log_tau(T, this_law), T0)
    assert abs(found - barrier * (1 + 2 * a * T0 - b * T0)) < 1e-5
    case_slopes[name] = found
assert case_slopes["only polarization"] < barrier < case_slopes["both drift"]

# Slope equals the fixed-field enthalpy of the critical nucleus, which includes
# the field term and so is not its internal energy
wall_part = 2*np.pi*r_star*thick*sigma0*WALL * (1 + drift_s*T0)
field_part = (2*np.pi*r_star**2*thick*pol0*field0*DRIVE * (1 + drift_p*T0))
assert abs(slope - (wall_part - field_part)) < 1e-5

# Entropy from a temperature difference of the barrier itself
dT = 0.1
entropy = -(top(T0 + dT, law)[1] - top(T0 - dT, law)[1]) / (2 * dT)
assert abs(slope - barrier - T0 * entropy) < 1e-5

# A barrier linear in T gives the same slope at well separated temperatures
c = 1.5e-3
straight = lambda T: (sigma0 * np.sqrt(1 - c * (T - T0)), pol0)
for T in (250.0, 300.0, 350.0):
    s_here = slope_of(lambda x: log_tau(x, straight), T)
    assert abs(s_here - barrier * (1 + c * T0)) < 1e-5

# Arrhenius fit as an experimenter would do it
temps = np.linspace(260, 340, 9)
x = 1 / (k * temps)
y = np.array([log_tau(T, law) for T in temps])
fit_slope, fit_icpt = np.polyfit(x, y, 1)
resid = y - (fit_slope * x + fit_icpt)
r2 = 1 - np.sum(resid**2) / np.sum((y - y.mean())**2)
assert np.max(np.abs(resid)) < 0.05 and abs(fit_slope - slope) < 0.01
tau_ref = np.exp(log_tau(T0, law))
tau_apparent = tau0 * np.exp(-entropy / k)
tangent_icpt = np.log(tau_ref) - slope / kT
assert abs(tangent_icpt - np.log(tau_apparent)) < 1e-3

# Extrapolation from T0 to T_hot with slope or with barrier
db = 1 / (k * T_hot) - 1 / kT
tau_hot = np.exp(log_tau(T_hot, law))
hot_by_slope = tau_ref * np.exp(slope * db)
hot_by_barrier = tau_ref * np.exp(barrier * db)
assert (abs(np.log(hot_by_slope / tau_hot))
        < 0.1 * abs(np.log(hot_by_barrier / tau_hot)))

# Field dependence returns the barrier and the critical volume
g = 1e-3
up, down = field0 * (1 + g), field0 * (1 - g)
dlogE = np.log(up / down)
barrier_field = -kT * (log_tau(T0, law, up) - log_tau(T0, law, down)) / dlogE
assert abs(barrier_field - barrier) < 1e-5
volume = np.pi * r_star**2 * thick
dF_dE = (top(T0, law, up)[1] - top(T0, law, down)[1]) / (up - down)
assert abs(-dF_dE - 2 * pol0 * DRIVE * volume) < 1e-4


# Mean first-passage time for diffusion in r with constant diffusivity
def log_passage(T, field=field0):
    r = np.linspace(0, 2 * top(T, law, field)[0], 20001)
    f = nucleus_energy(r, T, law, field) / (k * T)
    inner = cumulative_trapezoid(np.exp(-f), r, initial=0)
    return np.log(trapezoid(np.exp(f) * inner, r))


passage_slope = slope_of(log_passage, T0)
prefactor_shift = -kT * (1.5 + drift_s * T0 + 0.5 * drift_p * T0)
# tolerance: next order of the saddle-point expansion, about kT*kT/barrier
assert abs(passage_slope - slope - prefactor_shift) < 2 * kT**2 / barrier
assert abs(passage_slope - barrier) > 5 * kT
passage_field = -(log_passage(T0, up) - log_passage(T0, down)) / dlogE
assert abs(passage_field - barrier / kT - 0.5) < 2 * kT / barrier

# Nucleus built cell by cell on a square lattice (columns through the film)
cell = 0.5


def perimeter(n):
    return 2 * int(np.ceil(2 * np.sqrt(n) - 1e-12))


def neighbours(q):
    i, j = q
    return ((i + 1, j), (i - 1, j), (i, j + 1), (i, j - 1))


shapes = {frozenset([(0, 0)])}
for n in range(1, 9):                      # exhaustive check of perimeters
    least = min(sum(m not in s for q in s for m in neighbours(q))
                for s in shapes)
    assert least == perimeter(n)
    grown = set()
    for s in shapes:
        for q in s:
            for m in neighbours(q):
                if m not in s:
                    new = list(s) + [m]
                    i0 = min(v[0] for v in new)
                    j0 = min(v[1] for v in new)
                    grown.add(frozenset((i - i0, j - j0) for i, j in new))
    shapes = grown


def lattice_top(T):
    s, p = law(T)
    e = [perimeter(n) * cell * thick * s * WALL
         - 2 * p * field0 * DRIVE * n * cell**2 * thick for n in range(1, 60)]
    return int(np.argmax(e)) + 1, max(e)


n_star, lat_barrier = lattice_top(T0)
lat_slope = slope_of(lambda T: lattice_top(T)[1] / (k * T), T0)
lat_energy = (perimeter(n_star)*cell*thick*sigma0*WALL*(1 + drift_s*T0)
              - 2*pol0*field0*DRIVE*n_star*cell**2*thick*(1 + drift_p*T0))
assert abs(lat_slope - lat_energy) < 1e-5

# Sizes of other neglected effects
quantum = (const.h / tau0 / (const.k * T0))**2 / 24
quantum_shift = -2 * kT * quantum / (1 + quantum)
spread = 0.05
spread_factor = np.exp((top(T0, law, field0*(1 - spread))[1] - barrier) / kT)
screen, eps_r, breakdown = 0.01, 30.0, 4.0     # nm, -, MV/cm (rough)
depol = p_si * screen / (const.epsilon_0 * (thick + eps_r * screen)) / 1e8

print(f"temperature {T0:.0f} K, kT = {kT:.5f} eV")
print(f"film thickness {thick:.1f} nm, field {field0:.2f} MV/cm")
print(f"voltage across film {field0*thick*0.1:.3f} V")
print(f"wall energy {sigma0:.1f} mJ/m2 = {sigma0*WALL:.5f} eV/nm2")
print(f"polarization {pol0:.1f} uC/cm2, attempt time {tau0:.1e} s")
print(f"driving density 2PE {2*pol0*field0*DRIVE:.5f} eV/nm3")
print(f"fall of wall energy {drift_s*100:.2f} %/K")
print(f"fall of polarization {drift_p*100:.2f} %/K")
print(f"critical radius {r_star:.3f} nm, volume {volume:.3f} nm3")
print(f"free-energy barrier {barrier:.4f} eV = {barrier*const.e:.3e} J")
print(f"barrier/kT {barrier/kT:.2f}")
print(f"Arrhenius slope {slope:.4f} eV = {slope*const.e:.3e} J")
print(f"slope/barrier {slope/barrier:.4f}")
print(f"T times entropy {T0*entropy:.4f} eV")
print(f"entropy {entropy*1e3:.4f} meV/K = {entropy/k:.2f} k")
print(f"wall part of slope {wall_part:.4f} eV")
print(f"field part of slope {-field_part:.4f} eV")
for name, value in case_slopes.items():
    print(f"slope, {name}: {value:.4f} eV, ratio {value/barrier:.3f}")
print(f"fit 260-340 K: slope {fit_slope:.4f} eV, R2 {r2:.7f}")
print(f"fit largest residual in ln(tau) {np.max(np.abs(resid)):.4f}")
print(f"fit apparent attempt time {np.exp(fit_icpt):.2e} s")
print(f"tangent apparent attempt time {tau_apparent:.2e} s")
print(f"time at {T0:.0f} K {tau_ref:.3e} s")
print(f"time if slope is used as barrier {tau0*np.exp(slope/kT):.3e} s")
print(f"that error as a factor {np.exp((slope-barrier)/kT):.3e}")
sigma_wrong = sigma0 * np.sqrt(slope / barrier)
print(f"wall energy inferred from slope {sigma_wrong:.2f} mJ/m2")
print(f"time at {T_hot:.0f} K, model {tau_hot:.3e} s")
print(f"time at {T_hot:.0f} K, by slope {hot_by_slope:.3e} s")
print(f"time at {T_hot:.0f} K, by barrier {hot_by_barrier:.3e} s")
print(f"barrier from field dependence {barrier_field:.4f} eV")
print(f"barrier error per decade of tau0 {kT*np.log(10):.4f} eV")
print(f"first-passage slope {passage_slope:.4f} eV")
print(f"predicted prefactor shift {prefactor_shift:.4f} eV")
print(f"first-passage -dln(tau)/dln(E) {passage_field:.3f}")
print(f"lattice cell {cell:.2f} nm, critical cells {n_star}")
print(f"lattice barrier {lat_barrier:.4f} eV, slope {lat_slope:.4f} eV")
print(f"lattice slope/barrier {lat_slope/lat_barrier:.4f}")
print(f"lattice/cylinder time {np.exp((lat_barrier-barrier)/kT):.2e}")
print(f"quantum: rate +{quantum*100:.1f} %, slope {quantum_shift:.4f} eV")
print(f"field lower by {spread*100:.0f} %: time x {spread_factor:.2f}")
print(f"screening length {screen:.2f} nm, permittivity {eps_r:.0f} (rough)")
print(f"uncompensated depolarizing field {depol:.3f} MV/cm")
print(f"field/breakdown {field0/breakdown:.3f} (rough {breakdown:.0f} MV/cm)")
print("all tests passed")
```

Running it gives:

```
temperature 300 K, kT = 0.02585 eV
film thickness 5.0 nm, field 0.50 MV/cm
voltage across film 0.250 V
wall energy 12.0 mJ/m2 = 0.07490 eV/nm2
polarization 20.0 uC/cm2, attempt time 1.0e-13 s
driving density 2PE 0.12483 eV/nm3
fall of wall energy 0.10 %/K
fall of polarization 0.05 %/K
critical radius 0.600 nm, volume 5.655 nm3
free-energy barrier 0.7059 eV = 1.131e-19 J
barrier/kT 27.31
Arrhenius slope 1.0236 eV = 1.640e-19 J
slope/barrier 1.4500
T times entropy 0.3177 eV
entropy 1.0588 meV/K = 12.29 k
wall part of slope 1.8353 eV
field part of slope -0.8118 eV
slope, neither drifts: 0.7059 eV, ratio 1.000
slope, only wall energy: 1.1294 eV, ratio 1.600
slope, only polarization: 0.6000 eV, ratio 0.850
slope, both drift: 1.0236 eV, ratio 1.450
slope, compensated: 0.7059 eV, ratio 1.000
fit 260-340 K: slope 1.0238 eV, R2 0.9999987
fit largest residual in ln(tau) 0.0065
fit apparent attempt time 4.58e-19 s
tangent apparent attempt time 4.61e-19 s
time at 300 K 7.220e-02 s
time if slope is used as barrier 1.566e+04 s
that error as a factor 2.169e+05
wall energy inferred from slope 14.45 mJ/m2
time at 358 K, model 1.206e-04 s
time at 358 K, by slope 1.182e-04 s
time at 358 K, by barrier 8.657e-04 s
barrier from field dependence 0.7059 eV
barrier error per decade of tau0 0.0595 eV
first-passage slope 0.9743 eV
predicted prefactor shift -0.0485 eV
first-passage -dln(tau)/dln(E) 27.785
lattice cell 0.50 nm, critical cells 7
lattice barrier 1.1547 eV, slope 1.6649 eV
lattice slope/barrier 1.4419
lattice/cylinder time 3.46e+07
quantum: rate +10.7 %, slope -0.0050 eV
field lower by 5 %: time x 4.21
screening length 0.01 nm, permittivity 30 (rough)
uncompensated depolarizing field 0.426 MV/cm
field/breakdown 0.125 (rough 4 MV/cm)
all tests passed
```
